\section*{Forward field emission from a degenerate contact: comments in the margin}

\paragraph{Comment 1: the formula and its signs.}
A metal lies on a degenerate n-type semiconductor. Under forward bias $V>0$ electrons tunnel from the semiconductor into the metal, and the magnitude of their current density is
\begin{equation}
J=\frac{\pi A^{*}T\,e^{-b_1}}{c_1k\,\sin(\pi c_1kT)} .
\label{res}
\end{equation}
Here $k$ is the Boltzmann constant, $q>0$ the elementary charge and $A^{*}$ the Richardson constant of the semiconductor. The numbers $b_1$ and $c_1$ come from the transmission probability $D(E)$, expanded at the Fermi level:
\begin{equation}
-\ln D(E)\simeq b_1+c_1(\xi-E).
\label{lin}
\end{equation}
The energy $E$ belongs to the motion normal to the interface. It is counted from the conduction band edge in the neutral semiconductor, and $\xi>0$ is the Fermi level on the same scale.

\paragraph{Comment 2: which height enters.}
Let $\phi$ be the height of the barrier top above the Fermi level of the metal. The bias lifts the semiconductor Fermi level by $qV$ above that of the metal. The top therefore lies $\phi-qV$ above the semiconductor Fermi level, and above the neutral band edge it lies
\begin{equation}
E_b=\phi-qV+\xi .
\label{eb}
\end{equation}
The premise $qV<\phi$ gives $E_b>\xi$, so that electrons at the Fermi level do tunnel.

\paragraph{Comment 3: the barrier.}
The depletion layer is taken to carry the uniform charge density $qN$ and no free electrons, and the whole bias drops across it. Let $y$ be the distance from its inner edge, so that the metal stands at $y=W$. With the permittivity $\varepsilon$, Poisson's equation gives
\begin{equation}
U(y)=\frac{q^2N}{2\varepsilon}\,y^2=E_b\frac{y^2}{W^2},\qquad W^2=\frac{2\varepsilon E_b}{q^2N}.
\label{par}
\end{equation}
The natural unit of energy for tunnelling through this parabola is
\begin{equation}
E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\varepsilon}} ,
\label{e00}
\end{equation}
where $m$ is the effective mass. The band has $g$ equal isotropic valleys of this mass, which gives $A^{*}=4\pi gqmk^2/h^3$.

\section*{First derivation: supply function and direct integrals}

\paragraph{Comment 4: where the logarithm comes from.}
The momentum parallel to the interface is conserved, and the metal offers a state for each tunnelling electron. The net flux contains the difference of the occupations on the two sides. Dropping the occupation $f_m$ of the metal leaves the forward flux. With two spins and $g$ valleys,
\begin{equation}
J=\frac{2gq}{h^3}\int d^3p\;\frac{p_x}{m}\,D(E)\,f(E+E_t),
\end{equation}
where $E_t$ is the kinetic energy parallel to the interface, $p_x>0$ points towards the metal, and $f$ is the Fermi function. Two replacements do the work: $p_x\,dp_x/m=dE$ and $d^2p_t=2\pi m\,dE_t$. The integral over $E_t$ is elementary,
\begin{equation}
\int_0^\infty\frac{dE_t}{1+e^{(E+E_t-\xi)/kT}}=kT\ln\!\left(1+e^{(\xi-E)/kT}\right),
\end{equation}
and therefore
\begin{equation}
J=\frac{A^{*}T}{k}\int D(E)\,\ln\!\left(1+e^{(\xi-E)/kT}\right)dE .
\label{sup}
\end{equation}

\paragraph{Comment 5: the tunnelling exponent.}
The semiclassical transmission is $D=e^{-\gamma}$. Its exponent is twice the integral of the decay constant between the turning point and the metal. With $s=y/W$ and $r=E/E_b$,
\begin{equation}
\gamma(E)=\frac{2W\sqrt{2mE_b}}{\hbar}\int_{\sqrt r}^{1}\sqrt{s^2-r}\;ds .
\end{equation}
Inserting $W$ from \eqref{par} turns the prefactor into $2E_b/E_{00}$. The integral equals
\begin{equation}
\frac12\left[\sqrt{1-r}-r\ln\frac{1+\sqrt{1-r}}{\sqrt r}\right],
\end{equation}
and the logarithm is $\operatorname{arcosh}(1/\sqrt r)$. Hence
\begin{equation}
\gamma(E)=\frac{1}{E_{00}}\left[\sqrt{E_b(E_b-E)}-E\,\operatorname{arcosh}\sqrt{\frac{E_b}{E}}\right].
\label{gam}
\end{equation}

\paragraph{Comment 6: the two coefficients.}
By \eqref{lin}, $b_1=\gamma(\xi)$ and $c_1=-\gamma'(\xi)$. Differentiation under the integral leaves no boundary term, because the integrand vanishes at the turning point. The result is
\begin{equation}
\begin{aligned}
b_1&=\frac{\sqrt{E_b(E_b-\xi)}-\xi\,\theta}{E_{00}},\qquad
c_1=\frac{\theta}{E_{00}},\\
\theta&=\operatorname{arcosh}\sqrt{E_b/\xi}.
\end{aligned}
\label{bc}
\end{equation}

\paragraph{Comment 7: the integral over energy.}
Insert \eqref{lin} into \eqref{sup}, set $u=(E-\xi)/kT$ and $a=c_1kT$, and extend the lower limit to $-\infty$. This extension presumes $c_1\xi\gg1$; Comment 17 gives its cost. What remains is
\begin{equation}
J=A^{*}T^2e^{-b_1}\int_{-\infty}^{\infty}e^{au}\ln(1+e^{-u})\,du .
\end{equation}
For $u\to-\infty$ the integrand behaves as $|u|e^{au}$, and for $u\to\infty$ as $e^{(a-1)u}$. It converges for $0<a<1$. Under the same condition the boundary terms of an integration by parts vanish, so that
\begin{equation}
\int_{-\infty}^{\infty}e^{au}\ln(1+e^{-u})\,du=\frac1a\int_{-\infty}^{\infty}\frac{e^{au}}{1+e^{u}}\,du .
\end{equation}
The substitution $t=e^u/(1+e^u)$ makes the last integral a beta function, and Euler's reflection formula evaluates it:
\begin{equation}
\int_0^1t^{a-1}(1-t)^{-a}dt=\Gamma(a)\Gamma(1-a)=\frac{\pi}{\sin\pi a}.
\end{equation}
Thus $J=A^{*}T^2e^{-b_1}\pi/(a\sin\pi a)$. Writing $a=c_1kT$ gives \eqref{res}.

\section*{Second derivation: imaginary time and a smeared Fermi level}

\paragraph{Comment 8: the barrier as an oscillator.}
Equation \eqref{par} can be written as $U=\tfrac12m\omega^2y^2$ with $\omega^2=q^2N/(m\varepsilon)$. Comparison with \eqref{e00} shows $E_{00}=\hbar\omega/2$. Under the barrier, let the electron move in imaginary time $\tau$ with momentum $p=m\,dy/d\tau=\sqrt{2m(U-E)}$. The equation of motion is $d^2y/d\tau^2=\omega^2y$. Starting at rest from the turning point $y_0$, where $U(y_0)=E$, the path is
\begin{equation}
y=y_0\cosh\omega\tau .
\end{equation}
It reaches the metal at the time $\tau_1$ for which $\cosh^2\omega\tau_1=W^2/y_0^2=E_b/E$. At $E=\xi$ this means $\omega\tau_1=\theta$.

\paragraph{Comment 9: the coefficients without a spatial integral.}
The exponent is $\gamma=(2/\hbar)\int p\,dy=(2/\hbar)\int m(dy/d\tau)^2d\tau$. With $m\omega^2y_0^2=2\xi$ at the Fermi level,
\begin{equation}
b_1=\frac{4\xi}{\hbar\omega}\int_0^\theta\sinh^2v\,dv=\frac{\xi}{E_{00}}\left(\sinh\theta\cosh\theta-\theta\right).
\end{equation}
Because $\cosh^2\theta=E_b/\xi$, this is the $b_1$ of \eqref{bc}. The derivative of the exponent with respect to energy is a time:
\begin{equation}
c_1=\frac2\hbar\int\frac mp\,dy=\frac{2\tau_1}{\hbar}=\frac{\theta}{E_{00}} .
\end{equation}
The coefficient $c_1$ is thus twice the imaginary crossing time divided by $\hbar$.

\paragraph{Comment 10: current from a sharp Fermi sphere.}
Let the states be filled up to a sharp level $\mu$, with the barrier held fixed. At given $p_x$ the filled states form a disc of area $\pi(p_F^2-p_x^2)=2\pi m(\mu-E)$, where $p_F^2=2m\mu$. Summing the discs gives
\begin{equation}
J_0(\mu)=\frac{2gq}{h^3}\int 2\pi m(\mu-E)D(E)\,dE=\frac{A^{*}}{k^2}\int^{\mu}(\mu-E)D(E)\,dE .
\label{disc}
\end{equation}
For the transmission \eqref{lin}, again continued to $-\infty$,
\begin{equation}
J_0(\mu)=\frac{A^{*}e^{-b_1}}{(c_1k)^2}\,e^{c_1(\mu-\xi)} .
\label{j0}
\end{equation}

\paragraph{Comment 11: temperature as an average over $\mu$.}
The Fermi function is a superposition of sharp steps at levels $\mu=\xi+kTu$, with weight
\begin{equation}
w(u)=\frac{e^u}{(1+e^u)^2},\qquad \int_{-\infty}^{\infty}w\,du=1 .
\end{equation}
Since the current is linear in the occupation, the same superposition holds for $J$:
\begin{equation}
J=\int_{-\infty}^{\infty}w(u)\,J_0(\xi+kTu)\,du=J_0(\xi)\int_{-\infty}^{\infty}w(u)\,e^{au}du .
\end{equation}

\paragraph{Comment 12: summing the moments.}
The weight is even, so $e^{au}$ may be replaced by $\cosh au$, a power series with positive terms that may be integrated term by term. For $u>0$, $w=\sum_{j\ge1}(-1)^{j+1}j\,e^{-ju}$, and for $n\ge1$ the moments are
\begin{equation}
\int_{-\infty}^{\infty}u^{2n}w\,du=2\,(2n)!\sum_{j=1}^{\infty}\frac{(-1)^{j+1}}{j^{2n}} .
\end{equation}
Dividing by $(2n)!$, multiplying by $a^{2n}$ and summing the geometric series over $n$ requires $a<1$ and gives
\begin{equation}
\int_{-\infty}^{\infty}w\,e^{au}du=1+2\sum_{j=1}^{\infty}(-1)^{j+1}\frac{a^2}{j^2-a^2}=\frac{\pi a}{\sin\pi a}.
\label{csc}
\end{equation}
The last step is the partial fraction expansion of the cosecant. Multiplying \eqref{csc} by $J_0(\xi)$ from \eqref{j0} gives \eqref{res} again.

\section*{What each route assumes}

\paragraph{Comment 13: shared premises.}
Both routes use the uniformly charged depletion layer, isotropic valleys, conserved parallel momentum, free final states in the metal and $D=e^{-\gamma}$. Both linearise $\gamma$ at the Fermi level, continue the band below its edge, and drop the flux from the metal.

\paragraph{Comment 14: separate premises.}
\begin{itemize}
\item The first route needs $0<c_1kT<1$ for the convergence of one energy integral. Its equation \eqref{sup} holds before $\gamma$ is linearised, and the spatial integral for $\gamma$ can be written for another barrier profile too.
\item The second route uses the quadratic barrier to solve the motion in closed form. It also needs linearity of the current in the occupation, with $D$ unchanged while $\mu$ is varied. The condition $c_1kT<1$ enters as the convergence of the sum over moments.
\end{itemize}

\section*{Consequences and a worked contact}

\paragraph{Comment 15: the short forms of $b_1$ and $c_1$.}
For $\xi\ll E_b$, equation \eqref{bc} becomes
\begin{equation}
\begin{aligned}
c_1&\simeq\frac{1}{2E_{00}}\ln\frac{4E_b}{\xi},\\
b_1&\simeq\frac{1}{E_{00}}\left[\phi-qV-\frac{\xi}{2}\left(\ln\frac{4E_b}{\xi}-1\right)\right].
\end{aligned}
\label{short}
\end{equation}
The leading term of $b_1$ is $(\phi-qV)/E_{00}$. The next term is small compared with it, yet it stands in an exponent. It may be left out of $J$ when it is small compared with $E_{00}$.

\paragraph{Comment 16: the slope of $\ln J$.}
A change of bias leaves $\tfrac12m\omega^2y^2$ as it is and moves the end point $W$. Therefore $\partial b_1/\partial W=2p(W)/\hbar$, and with $dE_b=m\omega^2W\,dW$ one finds $\partial b_1/\partial E_b=\sqrt{1-\xi/E_b}/E_{00}$. Direct differentiation of \eqref{bc} gives the same. The prefactor also varies, through $c_1$. At fixed $\xi$,
\begin{equation}
\frac{d\ln J}{dV}=\frac{q}{E_{00}}\left[\sqrt{1-\frac{\xi}{E_b}}+\frac{1/c_1+\pi kT\cot(\pi c_1kT)}{2\sqrt{E_b(E_b-\xi)}}\right].
\label{slope}
\end{equation}
For $c_1kT\le\tfrac12$ the numerator of the second term lies between $1/c_1$ and $2/c_1$. The slope then tends to $q/E_{00}$ when $\xi\ll E_b$ and $c_1E_b\gg1$.

\paragraph{Comment 17: the band edge.}
No electrons come from $E<0$. Removing that part of the integral, with $\ln(1+e^{z})\simeq z$ for $z\ge\xi/kT\gg1$, gives
\begin{equation}
J_{\rm cut}=\frac{A^{*}e^{-b_1}}{(c_1k)^2}\left[\frac{\pi c_1kT}{\sin(\pi c_1kT)}-(1+c_1\xi)e^{-c_1\xi}\right].
\label{cut}
\end{equation}
Equation \eqref{res} follows for $c_1\xi\gg1$. Degeneracy, $\xi\gg kT$, does not by itself ensure this.

\paragraph{Comment 18: the sign of the linearisation error.}
The slope $\gamma'(E)=-\operatorname{arcosh}\sqrt{E_b/E}\,/E_{00}$ rises with $E$. The exponent is convex and lies above its tangent. Below the barrier top, the linearised transmission is therefore an upper bound to $e^{-\gamma}$.

\paragraph{Comment 19: the flux from the metal.}
In the metal the Fermi level lies at $\xi-qV$. Shifting the energy variable by $qV$ in the linearised integral multiplies it by $e^{-c_1qV}$. The back flux is thus at most this fraction of \eqref{res}, since the band edge removes a part of it. Large $qV$ in this context means $c_1qV\gg1$.

\paragraph{Comment 20: indium on antimony-doped germanium.}
Take $N=$ 7 × 10¹⁸ cm$^{-3}$, $T=$ 4 K and $V=$ 0.1 V. The static dielectric constant 16.2, listed by the Ioffe Institute for 300 K, is carried over to the temperature of the contact. The model assumes a barrier $\phi=$ 0.5 eV, a mass of 0.12 electron masses and $g=$ 4 valleys. Each donor supplies one electron, and $\xi$ is set to its zero-temperature value,
\begin{equation}
\xi=\frac{\hbar^2}{2m}\left(\frac{3\pi^2N}{g}\right)^{2/3}.
\end{equation}
The results below belong to this model contact:
\begin{itemize}
\item $\xi=$ 44.1 meV, $E_b=$ 444 meV, $W=$ 10.7 nm and $E_{00}=$ 35.2 meV.
\item $b_1=$ 9.68 and $c_1=$ 51.7 eV$^{-1}$. The short form of $c_1$ in \eqref{short} gives 52.4 eV$^{-1}$.
\item $A^{*}=$ 57.7 A cm$^{-2}$ K$^{-2}$, and \eqref{res} yields $J=$ 181 A cm$^{-2}$.
\end{itemize}

\paragraph{Comment 21: testing the conditions on these numbers.}
Here $c_1kT=$ 0.0178, and the thermal factor $\pi a/\sin\pi a$ raises the current by 0.0523 per cent above its zero-temperature limit. With $c_1$ held at this value, $c_1kT$ would reach one at 224 K. The back flux is at most 0.568 per cent of \eqref{res}. Electrons above the barrier top carry at most $A^{*}T^2e^{-(\phi-qV)/kT}$, whose exponent 1160 far exceeds $b_1$.

The band edge weighs more. The product $c_1\xi$ is 2.28, and \eqref{cut} lowers the current to 121 A cm$^{-2}$. Numerical integration of \eqref{sup} from the band edge with the full exponent \eqref{gam} gives 104 A cm$^{-2}$. Equation \eqref{res} exceeds this by a factor of 1.75. Replacing $b_1$ by $(\phi-qV)/E_{00}$ would instead multiply \eqref{res} by 0.188.

The slope \eqref{slope} is 28.2 V$^{-1}$, against $q/E_{00}=$ 28.4 V$^{-1}$. The two agree within one per cent because the square root in \eqref{slope} lowers the slope while the varying prefactor raises it by a similar amount.